# How does a small Green function determinant give the vibrational entropy of a cation vacancy?

**Question.** I want the vibrational part of the formation free energy of a cation vacancy in a metallic nitride electrode with rock-salt structure. The missing atom changes springs on seven sites, while the crystal has $N$ atoms. My notes contain two formulas:

$$\Delta\rho(\omega)=-\frac1\pi\,\mathrm{Im}\frac{d}{d\omega}\ln\det[1-G_0\,\delta L],\qquad s=-\frac{k}{2}\ln\det[1+G_0(0)\,\delta\Phi].$$

Why do the signs in front of $G_0$ differ? And when I delete every spring of the removed atom, the second determinant is zero. What has to be done with that atom?

---

**Answer.** The signs differ because the two formulas define $G_0$ with opposite signs. The zero is the free translation of the removed atom, and it goes away once that atom is placed in a reservoir. The six problems below derive both formulas and then evaluate the entropy for a model nitride.

**Conventions.** The crystal is harmonic and finite, and its outer atoms are tied to fixed walls. The force-constant matrices $\Phi_0$ (perfect) and $\Phi=\Phi_0+\delta\Phi$ (with defect) are positive definite. The diagonal mass matrices are $M_0$ and $M=M_0+\delta M$. With $z=\omega^2$,

$$L_0(z)=\Phi_0-zM_0,\quad G_0(z)=L_0(z)^{-1},\quad \delta L(z)=\delta\Phi-z\,\delta M .$$

Mode frequencies are $\omega_{0s}$ without and $\omega_s$ with the defect, and $k$ is Boltzmann's constant. The limit $N\to\infty$ is taken at the end, in the Green function elements near the defect.

## Problem 1: from $3N$ dimensions to a few

*Show that $\det(L_0+\delta L)/\det L_0$ is a determinant over the sites that $\delta L$ touches, and express it through the mode frequencies.*

**Solution.** Factor out the perfect crystal: $L_0+\delta L=L_0(1+G_0\,\delta L)$. The ratio is therefore $\det(1+G_0\,\delta L)$.

List the touched coordinates first. There $\delta L$ has a block $\delta\ell$, and it is zero elsewhere. If $g$ is the block of $G_0$ on the touched coordinates and $g'$ the block that connects them to the rest, then

$$1+G_0\,\delta L=\begin{pmatrix}1+g\,\delta\ell&0\\ g'\,\delta\ell&1\end{pmatrix},\qquad \det(1+G_0\,\delta L)=\det(1+g\,\delta\ell).$$

The zeros of $\det(\Phi-zM)$ are the squared frequencies, so $\det(\Phi-zM)=\det M\,\prod_s(\omega_s^2-z)$. The same holds for the perfect crystal, and

$$\det[1+G_0(z)\,\delta L(z)]=\frac{\det M}{\det M_0}\prod_s\frac{\omega_s^2-z}{\omega_{0s}^2-z}.\tag{1}$$

## Problem 2: the change in the density of modes

*Derive $\Delta\rho(\omega)=\sum_s[\delta(\omega-\omega_s)-\delta(\omega-\omega_{0s})]$ for $\omega>0$ from (1), and settle the sign.*

**Solution.** Put $z=\omega^2+i0$ and follow the logarithm continuously in $\omega$. One factor of the numerator gives

$$\mathrm{Im}\frac{d}{d\omega}\ln(\omega_s^2-\omega^2-i0)=\mathrm{Im}\frac{-2\omega}{\omega_s^2-\omega^2-i0}=-2\pi\omega\,\delta(\omega_s^2-\omega^2)=-\pi\,\delta(\omega-\omega_s).$$

Factors of the denominator give the opposite sign, and the mass ratio is a constant. Hence

$$\boxed{\Delta\rho(\omega)=-\frac1\pi\,\mathrm{Im}\frac{d}{d\omega}\ln\det[1+G_0\,\delta L]}\tag{2}$$

With the other convention, $\tilde G_0=(zM_0-\Phi_0)^{-1}=-G_0$, the same determinant reads $\det[1-\tilde G_0\,\delta L]$. That is the first formula in the question.

Both crystals have the same number of modes, so $\int_0^\infty\Delta\rho\,d\omega=0$.

## Problem 3: free energy and entropy

*Find the change in vibrational free energy at high temperature, including the first quantum term.*

**Solution.** A mode of frequency $\omega$ has the free energy $kT\ln[2\sinh(\hbar\omega/2kT)]$, so

$$\Delta F=\int_0^\infty kT\ln\!\left[2\sinh\frac{\hbar\omega}{2kT}\right]\Delta\rho(\omega)\,d\omega .$$

For $\hbar\omega<2\pi kT$ the logarithm has the convergent expansion

$$\ln\!\left[2\sinh\frac{\hbar\omega}{2kT}\right]=\ln\frac{\hbar\omega}{kT}+\frac1{24}\left(\frac{\hbar\omega}{kT}\right)^2+\dots$$

Because $\int\Delta\rho\,d\omega=0$, the factor $\hbar/kT$ drops out of the first term. What remains is $\sum_s\ln(\omega_s/\omega_{0s})$, and (1) at $z=0$ supplies it, with $\delta L(0)=\delta\Phi$. The sum of squared frequencies is the trace of $M^{-1}\Phi$. Therefore

$$\frac{\Delta F}{kT}=\frac12\ln\det[1+G_0(0)\,\delta\Phi]-\frac12\ln\frac{\det M}{\det M_0}+\frac{\hbar^2\tau}{24(kT)^2}+\dots,\tag{3}$$

$$\tau=\mathrm{tr}(M^{-1}\Phi)-\mathrm{tr}(M_0^{-1}\Phi_0).$$

The first two terms of $\Delta F$ are linear in $T$ and the third goes as $1/T$. With $\Delta S=-\partial\Delta F/\partial T$,

$$\frac{\Delta S}{k}=-\frac12\ln\det[1+G_0(0)\,\delta\Phi]+\frac12\ln\frac{\det M}{\det M_0}+\frac{\hbar^2\tau}{24(kT)^2}+\dots\tag{4}$$

If the masses are unchanged, the classical limit is

$$\boxed{s=-\frac k2\ln\det[1+G_0(0)\,\delta\Phi]}\tag{5}$$

The quantum term enters $\Delta F/kT$ and $\Delta S/k$ with the same sign. It therefore shifts the entropy and the Boltzmann exponent $-\Delta F/kT$ in opposite directions.

## Problem 4: where the removed atom goes

*Bring a vacancy into the form required by (5), with equal numbers of modes and equal masses.*

**Solution.** Forming a vacancy moves a cation from the crystal to a reservoir. Let the reservoir be an Einstein solid, in which each atom is bound to its own site by a spring $K$ in each of three directions. The transferred atom then adds three independent oscillators of frequency $\sqrt{K/M_c}$, where $M_c$ is the cation mass.

The matrix for "crystal with vacancy plus one more reservoir atom" is thus the perfect-crystal matrix after two changes:

1. all springs between the cation and its neighbours are removed;
2. the cation is bound to a fixed point by $K$.

No mass changes, so $\delta M=0$ and (5) applies. For $K=0$ the cation can be displaced without any force, which gives $\Phi$ a zero eigenvalue and makes the determinant vanish. This is the zero in the question.

## Problem 5: the vacancy determinant in a rock-salt lattice

*Take a nearest-neighbour model in which a bond between sites $i$ and $j$ exerts the force $-f(\mathbf u_i-\mathbf u_j)$ on atom $i$. The bonds that remain keep their $f$ when the vacancy forms. Evaluate the determinant for $K=\kappa f$.*

**Solution.** The three Cartesian components decouple and are equivalent, so one component suffices. Cations and anions together occupy a simple cubic lattice. The static Green function contains no masses, so it is the same as if all atoms were alike. Write $G_0(0)=\gamma/f$, with $\gamma_{lmn}$ for two sites separated by $(l,m,n)$ bond lengths.

**Lattice identities.** The equation $\Phi_0G_0(0)=1$, at the origin and at a neighbour of it, reads

$$6\gamma_{000}-6\gamma_{100}=1,\qquad 6\gamma_{100}=\gamma_{000}+\gamma_{200}+4\gamma_{110}.\tag{6}$$

**Perturbation.** With $|0\rangle$ the cation site and $|i\rangle$ its six neighbours,

$$\delta\Phi=-f\sum_{i=1}^6(|0\rangle-|i\rangle)(\langle0|-\langle i|)+\kappa f\,|0\rangle\langle0| .$$

Cubic symmetry splits the seven amplitudes into three classes.

*Symmetric class.* The basis is $|0\rangle$ and $|\sigma\rangle=6^{-1/2}\sum_i|i\rangle$. By (6), $\langle\sigma|\gamma|\sigma\rangle=\gamma_{000}+\gamma_{200}+4\gamma_{110}=6\gamma_{100}$, and

$$1+G_0\,\delta\Phi=1+\begin{pmatrix}\gamma_{000}&\sqrt6\,\gamma_{100}\\ \sqrt6\,\gamma_{100}&6\gamma_{100}\end{pmatrix}\begin{pmatrix}\kappa-6&\sqrt6\\ \sqrt6&-1\end{pmatrix}=\begin{pmatrix}\kappa\gamma_{000}&1/\sqrt6\\ \sqrt6\,\kappa\gamma_{100}&1\end{pmatrix}.$$

Its determinant is $\kappa(\gamma_{000}-\gamma_{100})=\kappa/6$.

*Odd class, three amplitudes.* An example is $(|{+x}\rangle-|{-x}\rangle)/\sqrt2$. The neighbour amplitudes sum to zero, so $\delta\Phi$ acts as $-f$. Each amplitude contributes a factor $1-u$, with

$$u=\gamma_{000}-\gamma_{200}.$$

*Even class, two amplitudes.* An example is $(|{+x}\rangle+|{-x}\rangle-|{+y}\rangle-|{-y}\rangle)/2$. Again $\delta\Phi$ acts as $-f$, and the factor is $1-v$ with $v=\gamma_{000}+\gamma_{200}-2\gamma_{110}$. Eliminating $\gamma_{100}$ from (6) gives $u+4(\gamma_{000}-\gamma_{110})=1$. Hence

$$v=2(\gamma_{000}-\gamma_{110})-u=\frac{1-3u}{2},\qquad 1-v=\frac{1+3u}{2}.$$

The determinant for one Cartesian component is the product

$$D=\frac{\kappa}{6}\,(1-u)^3\left(\frac{1+3u}{2}\right)^2,\tag{7}$$

and the three components together give

$$\boxed{s=-\frac{3k}{2}\ln D}\tag{8}$$

**The lattice number $u$.** As $N\to\infty$, a Fourier transform gives

$$u=\int_{-\pi}^{\pi}\!\frac{d^3q}{(2\pi)^3}\,\frac{1-\cos2q_x}{6-2\cos q_x-2\cos q_y-2\cos q_z}.$$

The integral over $q_z$ follows from $\frac1{2\pi}\int_{-\pi}^{\pi}dq\,(A-\cos q)^{-1}=(A^2-1)^{-1/2}$ for $A>1$. Here $A=3-\cos q_x-\cos q_y=1+2\eta$ with $\eta=\sin^2(q_x/2)+\sin^2(q_y/2)$, so that

$$u=\frac1{2\pi^2}\int_0^\pi\!\!\int_0^\pi\frac{\sin^2q_x}{\sqrt{\eta(1+\eta)}}\,dq_x\,dq_y .$$

Numerical integration gives $u=$ 0.20984.

## Problem 6: cation vacancy in a model nitride electrode

*Evaluate the entropy, and the factor by which vibrations multiply the equilibrium vacancy fraction, at 1000 K.*

**Data.** The model nitride has the masses of titanium, $M_c=$ 47.867 amu, and nitrogen, $M_a=$ 14.007 amu. Its bond constant $f=$ 40 N/m and the reservoir constant $K=$ 200 N/m are assumed, so $\kappa=$ 5.00. The results below belong to this model.

**Classical entropy.** Equation (7) gives $D=$ 0.273. The contributions to $s/k$ are:

| Class | Expression | Contribution |
|---|---|---|
| symmetric, with reservoir | $-\frac32\ln(\kappa/6)$ | 0.273 |
| odd | $-\frac92\ln(1-u)$ | 1.06 |
| even | $-3\ln[(1+3u)/2]$ | 0.615 |
| **sum** | $-\frac32\ln D$ | **1.95** |

The odd class contributes most. The first row depends on the reservoir and vanishes for $K=6f$. The other two rows come from the loosened neighbours and contain neither $f$ nor a mass.

**Quantum term.** On the diagonal of $\Phi$, the cation constant changes from $6f$ to $K$, and each of the six anions loses one $f$. For three components,

$$\tau=\frac{3(K-6f)}{M_c}-\frac{18f}{M_a}.$$

No squared frequency exceeds the largest absolute row sum of $M^{-1}\Phi$ or $M_0^{-1}\Phi_0$, which here is $12f/M_a$. Every mode therefore has $\hbar\omega/kT\le$ 1.10. This meets the condition stated in Problem 3, so the expansion there converges.

The quantum term is $\hbar^2\tau/24(kT)^2=$ −0.0789. Through this order, (4) gives

$$\Delta S/k=$$ 1.87.

**Vacancy fraction.** For dilute, independent vacancies at fixed volume, the fraction of empty cation sites is

$$c=e^{-E_0/kT}\,e^{-\Delta F/kT},$$

where $E_0$ is the static formation energy relative to the same reservoir, and electronic excitations are left out of the model. The vibrational factor is

$$e^{-\Delta F/kT}=\exp\!\left[\frac sk-\frac{\hbar^2\tau}{24(kT)^2}\right].$$

Its value is 7.59, compared with 7.01 from the classical entropy alone. The negative quantum term lowers the entropy and raises the vacancy fraction, as the signs in (3) and (4) require.